# Mean barrier change on polarization reversal in a ferroelectric tunnel junction: test program

```python
"""Mean barrier of a ferroelectric tunnel junction on polarization reversal.

Result under test, for short-circuited electrodes 1 (left) and 2 (right):
  mean(P+) - mean(P-) = e (P+ - P-) d (l1-l2) / (2 eps0 [eps_f (l1+l2) + d])
where l = lam/eps is Thomas-Fermi length over lattice relative permittivity,
d and eps_f are film thickness and relative permittivity, and P > 0 points
from electrode 1 to electrode 2.  The change vanishes when l1 = l2.
Internal units: nm, V, eV; p = P/eps0 and disp = D/eps0 are in V/nm.
The independent road is a finite-volume Poisson solution of the whole stack.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

# Rough typical inputs for a TiN / hafnia-type film / conducting-oxide stack
D_FILM, EPS_F = 3.0, 30.0
POL_UC = 5.0                       # microcoulomb per cm2
BARE = (2.0, 2.1)                  # bare barriers, eV
N1, M1, EPS1 = 5e28, 1.0, 4.0      # TiN: density in m^-3, mass, permittivity
N2, M2, EPS2 = 1e27, 0.35, 9.0     # degenerate conducting oxide
N_MATCH = 5e27                     # density of the hypothetical matched oxide
M_TUNNEL = 0.3
T_USE = 358.0
SKIN, EPS_SKIN = 0.5, 20.0         # oxidized skin on TiN
E_COERCIVE, E_BREAKDOWN = 1.5, 5.0  # MV/cm
P = POL_UC * 1e-2 / sc.epsilon_0 * 1e-9


def electrode(density, mass, eps):
    """Return Thomas-Fermi length (nm), permittivity, Fermi energy (eV)."""
    k_f = (3 * np.pi**2 * density) ** (1 / 3)
    e_f = (sc.hbar * k_f) ** 2 / (2 * mass * sc.m_e) / sc.e
    lam = np.sqrt(2 * sc.epsilon_0 * eps * e_f / (3 * sc.e * density))
    return lam * 1e9, eps, e_f


def ratio(el):
    return el[0] / el[1]


def formula_change(l1, l2, p_plus=P, p_minus=-P):
    return (D_FILM * (l1 - l2) * (p_plus - p_minus)
            / (2 * (EPS_F * (l1 + l2) + D_FILM)))


def screening(v, e_f, nonlinear):
    """Scaled excess electron density and its derivative."""
    if not nonlinear:
        return v, np.ones_like(v)
    root = np.sqrt(np.maximum(1 + v / e_f, 0))
    return 2 * e_f / 3 * (root**3 - 1), root


def solve_stack(left, right, p, bare=BARE, nonlinear=False, skin=0.0,
                cells=(4000, 3000)):
    """Solve Poisson's equation by Newton iteration on a finite-volume grid."""
    lam1, eps1, ef1 = left
    lam2, eps2, ef2 = right
    far = bare[0] - bare[1]        # potential deep in electrode 2
    n_skin = 50 if skin > 0 else 0
    counts = [cells[0], n_skin, 200, cells[1]]
    h = np.repeat([20 * lam1 / cells[0], skin / max(n_skin, 1),
                   D_FILM / 200, 20 * lam2 / cells[1]], counts)
    eps = np.repeat([eps1, EPS_SKIN, EPS_F, eps2], counts)
    pol = np.repeat([0.0, 0.0, p, 0.0], counts)
    half1 = np.repeat([eps1 / lam1**2, 0, 0, 0], counts) * h / 2
    half2 = np.repeat([0, 0, 0, eps2 / lam2**2], counts) * h / 2
    w1, w2 = half1[:-1] + half1[1:], half2[:-1] + half2[1:]
    x = np.concatenate([[0.0], np.cumsum(h)])
    metal_edge = cells[0]
    start = metal_edge + n_skin
    stop = start + 200
    phi = np.interp(x, [x[metal_edge], x[stop]], [0.0, far])
    c = eps / h
    for _ in range(40):
        flux = -c * np.diff(phi) + pol
        g1, s1 = screening(phi[1:-1], ef1, nonlinear)
        g2, s2 = screening(phi[1:-1] - far, ef2, nonlinear)
        residual = np.diff(flux) + w1 * g1 + w2 * g2
        band = np.zeros((3, len(phi) - 2))
        band[0, 1:] = -c[1:-1]
        band[1] = c[:-1] + c[1:] + w1 * s1 + w2 * s2
        band[2, :-1] = -c[1:-1]
        step = solve_banded((1, 1), band, -residual)
        phi[1:-1] += step
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise AssertionError("Poisson iteration did not converge")
    z = x[start:stop + 1] - x[start]
    barrier = bare[0] - phi[start:stop + 1]
    disp = -c[start] * (phi[start + 1] - phi[start]) + p
    return dict(z=z, U=barrier, mean=trapezoid(barrier, z) / D_FILM,
                disp=disp, u1=phi[metal_edge], u2=phi[stop] - far)


def numeric_change(left, right, p_plus=P, p_minus=-P, **options):
    return (solve_stack(left, right, p_plus, **options)["mean"]
            - solve_stack(left, right, p_minus, **options)["mean"])


KAPPA = np.sqrt(2 * M_TUNNEL * sc.m_e * sc.e) / sc.hbar * 1e-9


def action(state):
    return 2 * KAPPA * trapezoid(np.sqrt(state["U"]), state["z"])


el1, el2 = electrode(N1, M1, EPS1), electrode(N2, M2, EPS2)
l1, l2 = ratio(el1), ratio(el2)

# Thomas-Fermi length from an explicit count of plane waves in a periodic box
axis = np.arange(-62, 63) ** 2
r2 = axis[:, None, None] + axis[None, :, None] + axis[None, None, :]
number = {r: 2 * np.count_nonzero(r2 <= r * r) for r in (58, 60, 62)}
box = (number[60] / N2) ** (1 / 3)
energy = {r: (sc.hbar * 2 * np.pi * r / box) ** 2 / (2 * M2 * sc.m_e)
          for r in number}
dos = (number[62] - number[58]) / box**3 / (energy[62] - energy[58])
lam_count = np.sqrt(sc.epsilon_0 * EPS2 / (sc.e**2 * dos)) * 1e9
assert abs(lam_count / el2[0] - 1) < 0.01   # finite-box counting noise

# Edges, displacement and mean change against the full Poisson solution
plus, minus = solve_stack(el1, el2, P), solve_stack(el1, el2, -P)
for state, p in ((plus, P), (minus, -P)):
    disp = ((p * D_FILM / EPS_F + BARE[1] - BARE[0])
            / (l1 + l2 + D_FILM / EPS_F))
    assert abs(state["disp"] - disp) < 1e-4
    assert abs(state["U"][0] - (BARE[0] + disp * l1)) < 1e-5
    assert abs(state["U"][-1] - (BARE[1] - disp * l2)) < 1e-5
change_num = plus["mean"] - minus["mean"]
change = formula_change(l1, l2)
assert abs(change_num - change) < 1e-5
mesh_shift = change_num - numeric_change(el1, el2, cells=(2000, 1500))
assert abs(mesh_shift) < 1e-5
assert abs(numeric_change(el1, el2, 1.2 * P, -0.7 * P)
           - formula_change(l1, l2, 1.2 * P, -0.7 * P)) < 1e-5

# Locate the zero numerically: vary permittivity at fixed screening length
eps_zero = brentq(lambda e: numeric_change(el1, (el2[0], e, el2[2])),
                  5.0, 60.0, xtol=1e-7)
assert abs(el2[0] / eps_zero / l1 - 1) < 1e-4

# Different electrode with the same ratio; its mass is fixed by the matching
m_match = (ratio(electrode(N_MATCH, 1.0, EPS2)) / l1) ** 2
el_match = electrode(N_MATCH, m_match, EPS2)
match_plus = solve_stack(el1, el_match, P)
match_minus = solve_stack(el1, el_match, -P)
match_change = match_plus["mean"] - match_minus["mean"]
assert abs(el_match[0] / el1[0] - 1) > 0.5 and abs(match_change) < 1e-5

# Tunnelling exponents alone; the transmission also has a prefactor that
# depends on the electrodes and the polarization
log_ratio = action(minus) - action(plus)
log_mean = 2 * KAPPA * D_FILM * (np.sqrt(minus["mean"])
                                - np.sqrt(plus["mean"]))
assert abs(log_mean / log_ratio - 1) < 0.05
log_match = action(match_minus) - action(match_plus)
tilt_p = match_plus["U"][-1] - match_plus["U"][0]
tilt_m = match_minus["U"][-1] - match_minus["U"][0]
mean_match = match_plus["mean"]
log_tilt = (2 * KAPPA * D_FILM * np.sqrt(mean_match)
            * (tilt_p**2 - tilt_m**2) / (96 * mean_match**2))
assert abs(log_match / log_tilt - 1) < 0.05
equal = (2.0, 2.0)
log_mirror = (action(solve_stack(el1, el_match, -P, bare=equal))
              - action(solve_stack(el1, el_match, P, bare=equal)))
assert abs(log_mirror) < 1e-4

# Nonlinear Thomas-Fermi screening, with its first integral as a check
nl_plus = solve_stack(el1, el2, P, nonlinear=True)
nl_minus = solve_stack(el1, el2, -P, nonlinear=True)
for state in (nl_plus, nl_minus):
    for el, u in ((el1, state["u1"]), (el2, state["u2"])):
        ef = el[2]
        work = 2 * ef / 3 * (0.4 * ef * ((1 + u / ef) ** 2.5 - 1) - u)
        assert abs(2 * work / ratio(el)**2 / state["disp"]**2 - 1) < 1e-4
nl_change = nl_plus["mean"] - nl_minus["mean"]
nl_match = numeric_change(el1, el_match, nonlinear=True)
bend = max(abs(s["u2"]) for s in (plus, minus)) / el2[2]
assert bend < 1

# Thermal density response at fixed electron density, energies in units of E_F
t = sc.k * T_USE / sc.e / el2[2]


def thermal_integral(kernel):
    return quad(kernel, 0, 1 + 40 * t, points=[1.0], limit=400,
                epsabs=1e-11, epsrel=1e-10)[0]


mu = brentq(lambda m: thermal_integral(
    lambda e: np.sqrt(e) * expit((m - e) / t)) - 2 / 3, 0.8, 1.2, xtol=1e-12)
response = thermal_integral(lambda e: np.sqrt(e) * expit((mu - e) / t)
                            * expit((e - mu) / t) / t)
assert abs((response - 1) / (-np.pi**2 * t**2 / 12) - 1) < 0.05
l2_hot = l2 / np.sqrt(response)
hot_change = formula_change(l1, l2_hot)

# Width of the hard-wall density deficit, checked by summing slab subbands.
# Adding all of it to one screening length is an extreme case: at a finite
# barrier the induced charge moves much less, and in both electrodes.
levels = np.arange(1, 2001)
slab = 2000.5 * np.pi              # slab width for unit Fermi wave number
areal = np.sum(1 - (levels * np.pi / slab) ** 2) / (2 * np.pi)
deficit = (slab - areal * 3 * np.pi**2) / 2
assert abs(deficit / (3 * np.pi / 8) - 1) < 1e-3
shift1, shift2 = [3 * np.pi / 8 / (3 * np.pi**2 * n) ** (1 / 3) * 1e9
                  for n in (N1, N2)]
quantum1 = formula_change(l1 + shift1 / EPS1, l2)
quantum2 = formula_change(l1, l2 + shift2 / EPS2)

# Passive skin between TiN and the film; the mean is over the film alone
skin_change = numeric_change(el1, el2, skin=SKIN)
assert abs(skin_change - formula_change(l1 + SKIN / EPS_SKIN, l2)) < 1e-5

field_p = 10 * (plus["disp"] - P) / EPS_F
field_m = 10 * (minus["disp"] + P) / EPS_F
assert max(abs(field_p), abs(field_m)) < E_COERCIVE < E_BREAKDOWN


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Film thickness", D_FILM, "nm", 1)
show("Film relative permittivity", EPS_F, "", 0)
show("Polarization magnitude", POL_UC, "uC/cm2", 1)
show("P/eps0", P, "V/nm", 3)
print(f"Bare barriers 1, 2: {BARE[0]:.2f}, {BARE[1]:.2f} eV")
print(f"Electron densities 1, 2: {N1*1e-6:.1e}, {N2*1e-6:.1e} cm^-3")
print(f"Effective masses 1, 2: {M1:.2f}, {M2:.2f} m_e")
print(f"Lattice permittivities 1, 2: {EPS1:.1f}, {EPS2:.1f}")
print(f"Fermi energies 1, 2: {el1[2]:.3f}, {el2[2]:.3f} eV")
print(f"Screening lengths 1, 2: {el1[0]:.4f}, {el2[0]:.4f} nm")
show("Screening length 2 from state count", lam_count, "nm")
print(f"Ratios l1, l2: {l1:.5f}, {l2:.5f} nm")
print(f"D/eps0 for +P, -P: {plus['disp']:.4f}, {minus['disp']:.4f} V/nm")
print(f"+P edges at 1, 2: {plus['U'][0]:.4f}, {plus['U'][-1]:.4f} eV")
print(f"-P edges at 1, 2: {minus['U'][0]:.4f}, {minus['U'][-1]:.4f} eV")
print(f"Mean barrier +P, -P: {plus['mean']:.4f}, {minus['mean']:.4f} eV")
show("Mean change (+P minus -P), formula", 1000 * change, "meV", 3)
show("Mean change, Poisson solution", 1000 * change_num, "meV", 3)
print(f"Shift on halving the mesh step: {1000*mesh_shift:.1e} meV")
show("Permittivity 2 at numerical zero, fixed lam2", eps_zero, "", 3)
show("lam2/permittivity at that zero", el2[0] / eps_zero, "nm", 5)
show("Tunnelling mass", M_TUNNEL, "m_e", 2)
show("Tunnelling exponent S for +P", action(plus), "", 3)
show("Tunnelling exponent S for -P", action(minus), "", 3)
show("exp(-S) ratio +P/-P, full profile", np.exp(log_ratio))
show("exp(-S) ratio +P/-P, mean barriers only", np.exp(log_mean))
print(f"Matched electrode density: {N_MATCH*1e-6:.1e} cm^-3")
show("Matched electrode mass", m_match, "m_e")
show("Matched electrode permittivity", EPS2, "", 1)
show("Matched electrode screening length", el_match[0], "nm")
show("Matched electrode ratio l", ratio(el_match), "nm", 5)
print(f"Matched |mean change|, Poisson: {1000*abs(match_change):.1e} meV")
show("Matched exp(-S) ratio +P/-P, unequal bare barriers", np.exp(log_match), "", 5)
show("Matched S(-P) - S(+P), full profile", log_match, "", 6)
show("Matched S(-P) - S(+P), tilt formula", log_tilt, "", 6)
print(f"Matched |S(-P) - S(+P)|, equal bare barriers: {abs(log_mirror):.1e}")
show("Largest band bending 2 / Fermi energy 2", bend, "", 3)
show("Mean change, nonlinear screening", 1000 * nl_change, "meV", 3)
show("Matched mean change, nonlinear screening", 1000 * nl_match, "meV", 3)
show("Temperature of use", T_USE, "K", 0)
show("Thermal change of l2", 100 * (l2_hot / l2 - 1), "percent")
show("Mean change with thermal l2", 1000 * hot_change, "meV", 3)
print(f"Hard-wall deficit widths 1, 2: {shift1:.4f}, {shift2:.4f} nm")
show("Mean change, full hard-wall width added to lam1 only", 1000 * quantum1, "meV", 1)
show("Mean change, full hard-wall width added to lam2 only", 1000 * quantum2, "meV", 1)
print(f"TiN skin thickness, permittivity: {SKIN:.1f} nm, {EPS_SKIN:.0f}")
show("Mean change with TiN skin", 1000 * skin_change, "meV", 2)
print(f"Film field for +P, -P: {field_p:.3f}, {field_m:.3f} MV/cm")
show("Rough coercive field (input)", E_COERCIVE, "MV/cm", 1)
show("Rough breakdown field (input)", E_BREAKDOWN, "MV/cm", 1)
print("OK")
```

Printed output:

```
Film thickness: 3.0 nm
Film relative permittivity: 30
Polarization magnitude: 5.0 uC/cm2
P/eps0: 5.647 V/nm
Bare barriers 1, 2: 2.00, 2.10 eV
Electron densities 1, 2: 5.0e+22, 1.0e+21 cm^-3
Effective masses 1, 2: 1.00, 0.35 m_e
Lattice permittivities 1, 2: 4.0, 9.0
Fermi energies 1, 2: 4.949, 1.042 eV
Screening lengths 1, 2: 0.1208, 0.5878 nm
Screening length 2 from state count: 0.5872 nm
Ratios l1, l2: 0.03019, 0.06531 nm
D/eps0 for +P, -P: 3.4000, -2.3770 V/nm
+P edges at 1, 2: 2.1027, 1.8780 eV
-P edges at 1, 2: 1.9282, 2.2552 eV
Mean barrier +P, -P: 1.9903, 2.0917 eV
Mean change (+P minus -P), formula: -101.422 meV
Mean change, Poisson solution: -101.422 meV
Shift on halving the mesh step: -1.6e-03 meV
Permittivity 2 at numerical zero, fixed lam2: 19.466
lam2/permittivity at that zero: 0.03019 nm
Tunnelling mass: 0.30 m_e
Tunnelling exponent S for +P: 23.749
Tunnelling exponent S for -P: 24.344
exp(-S) ratio +P/-P, full profile: 1.8123
exp(-S) ratio +P/-P, mean barriers only: 1.8179
Matched electrode density: 5.0e+21 cm^-3
Matched electrode mass: 0.9575 m_e
Matched electrode permittivity: 9.0
Matched electrode screening length: 0.2717 nm
Matched electrode ratio l: 0.03019 nm
Matched |mean change|, Poisson: 2.6e-04 meV
Matched exp(-S) ratio +P/-P, unequal bare barriers: 0.99683
Matched S(-P) - S(+P), full profile: -0.003174
Matched S(-P) - S(+P), tilt formula: -0.003168
Matched |S(-P) - S(+P)|, equal bare barriers: 1.5e-06
Largest band bending 2 / Fermi energy 2: 0.213
Mean change, nonlinear screening: -100.663 meV
Matched mean change, nonlinear screening: 0.343 meV
Temperature of use: 358 K
Thermal change of l2: 0.0362 percent
Mean change with thermal l2: -101.478 meV
Hard-wall deficit widths 1, 2: 0.1034, 0.3808 nm
Mean change, full hard-wall width added to lam1 only: -23.7 meV
Mean change, full hard-wall width added to lam2 only: -183.9 meV
TiN skin thickness, permittivity: 0.5 nm, 20
Mean change with TiN skin: -25.90 meV
Film field for +P, -P: -0.749, 1.090 MV/cm
Rough coercive field (input): 1.5 MV/cm
Rough breakdown field (input): 5.0 MV/cm
OK
```
